# One decay rate, two power laws in the SSH density matrix: a numerical check

```python
# Result under test: in the half-filled gapped SSH chain the density matrix
# rho(d) = <A_0|P|B_d> decays as exp(-h n), h = |ln(v/w)|, with prefactor
# n^(-1/2) in one direction and n^(-3/2) in the other.
# v: hopping A_m - B_m; w: hopping B_m - A_(m+1); P: filled-band projector;
# d: cell index of B relative to A; n = |d|; r = w/v for v > w.
# delta: staggered site energy (+delta on A, -delta on B); kT: thermal energy.
import numpy as np
import mpmath as mp
from scipy.integrate import quad
from scipy import constants as const

mp.mp.dps = 110
MESH = 800
ROOTS = [mp.expjpi(mp.mpf(2 * j) / MESH) for j in range(MESH)]


def bloch_block(v, w, delta=0.0, kT=0.0):
    """Off-diagonal Bloch density matrix on a uniform k mesh."""
    block = []
    for z in ROOTS:
        q = mp.mpf(v) + mp.mpf(w) * mp.conj(z)
        energy = mp.sqrt(abs(q) ** 2 + mp.mpf(delta) ** 2)
        occupation = mp.tanh(energy / (2 * mp.mpf(kT))) if kT > 0 else 1
        block.append(-q * occupation / (2 * energy))
    return block


def zone_density(block, d):
    """rho(d) from the Brillouin-zone sum; aliasing is exponentially small."""
    total = mp.fsum((p * ROOTS[(-d * j) % MESH]).real
                    for j, p in enumerate(block))
    return total / MESH


def ring_density(v, w, cells):
    """Full real-space projector of a periodic ring, and its gap."""
    ham = np.zeros((2 * cells, 2 * cells))
    for m in range(cells):
        a, b, a_next = 2 * m, 2 * m + 1, (2 * m + 2) % (2 * cells)
        ham[a, b] = ham[b, a] = v
        ham[a_next, b] = ham[b, a_next] = w
    levels, vectors = np.linalg.eigh(ham)
    filled = vectors[:, :cells]
    return filled @ filled.T, levels[cells] - levels[cells - 1]


def cut_density(v, w, d):
    """rho(d) from the integral along the branch cut (t = s^2)."""
    if w > v:
        v, w, d = w, v, -1 - d
    r, n = w / v, abs(d)

    def slow(s):
        t = s * s
        return 2 * s * np.exp(-n * t) * np.sqrt(
            (1 - r * r * np.exp(-t)) / np.expm1(t))

    def fast(s):
        t = s * s
        return 2 * s * np.exp(-n * t) * np.sqrt(
            np.expm1(t) / (1 - r * r * np.exp(-t)))

    if d >= 0:
        value = quad(slow, 0, np.sqrt(100 / (n + 0.5)),
                     epsabs=0, epsrel=1e-11, limit=200)[0]
        return -0.5 * (-r) ** n * value / np.pi
    value = quad(fast, 0, np.sqrt(100 / (n - 0.5)),
                 epsabs=0, epsrel=1e-11, limit=200)[0]
    return 0.5 * (-r) ** n * value / np.pi


def leading_density(r, d):
    """Leading asymptotic law for v > w."""
    n = abs(d)
    if d > 0:
        return -0.5 * (-r) ** n * np.sqrt((1 - r * r) / (np.pi * n))
    return 0.25 * (-r) ** n / (np.sqrt(np.pi * (1 - r * r)) * n ** 1.5)


def rate_and_power(block, direction, n=50):
    """Solve log|rho| = C - rate*n - power*log(n) at n, 2n and 4n."""
    logs = [mp.log(abs(zone_density(block, direction * m)))
            for m in (n, 2 * n, 4 * n)]
    drop1, drop2 = logs[0] - logs[1], logs[1] - logs[2]
    return float((drop2 - drop1) / n), float((2 * drop1 - drop2) / mp.log(2))


v, w, cell = 1.5, 1.0, 2.5
r = w / v
h = abs(np.log(v / w))

# Real-space diagonalization against the cut integrals, in both phases.
cells = 160
ring_error = 0.0
for v_ring, w_ring in ((v, w), (w, v)):
    projector, gap = ring_density(v_ring, w_ring, cells)
    same = projector[0::2, 0::2]
    assert np.max(np.abs(same - 0.5 * np.eye(cells))) < 1e-11
    for d in range(-12, 13):
        numeric = projector[0, 2 * (d % cells) + 1]
        error = abs(numeric - cut_density(v_ring, w_ring, d))
        ring_error = max(ring_error, error)
    assert abs(2 * np.arcsinh(gap / (4 * np.sqrt(v * w))) - h) < 1e-10
assert ring_error < 1e-11

# Far tails: zone sum against the cut integrals, relative accuracy.
clean = bloch_block(v, w)
for d in (-100, -40, -7, 7, 40, 100):
    assert abs(float(zone_density(clean, d)) / cut_density(v, w, d) - 1) < 1e-8

# Decay rate and power found without assuming either one.
rate_right, power_right = rate_and_power(clean, +1)
rate_left, power_left = rate_and_power(clean, -1)
assert abs(rate_right - h) < 1e-4 and abs(rate_left - h) < 1e-4
assert abs(power_right - 0.5) < 0.01 and abs(power_left - 1.5) < 0.01

# Amplitude, sign and first correction; the remainder is of order 1/n.
x = r * r / (1 - r * r)
slope_right = -1 / 8 + x / 4
slope_left = 3 / 8 - 3 * x / 4
n_far = 200
measured_slopes = []
for d, slope in ((n_far, slope_right), (-n_far, slope_left)):
    ratio = float(zone_density(clean, d)) / leading_density(r, d)
    measured_slopes.append(n_far * (ratio - 1))
    assert abs(measured_slopes[-1] - slope) < 2 / n_far

# Stronger w: directions swap. The one-cell shift adds an error of order 1/n.
swapped = bloch_block(w, v)
swap_right = rate_and_power(swapped, +1)[1]
swap_left = rate_and_power(swapped, -1)[1]
assert abs(swap_right - 1.5) < 0.05 and abs(swap_left - 0.5) < 0.05

# Gapless chain: algebraic decay only.
for d in (-4, -1, 0, 3):
    def critical_integrand(k):
        q = 1 + np.exp(-1j * k)
        return (-np.exp(-1j * k * d) * q / (2 * abs(q))).real / (2 * np.pi)
    numeric = quad(critical_integrand, -np.pi, np.pi)[0]
    assert abs(numeric + (-1) ** d / (2 * np.pi * (d + 0.5))) < 1e-8

# Staggered site energy: the same power 1/2 on both sides.
delta = 1.0
staggered = bloch_block(v, w, delta=delta)
h_staggered = np.arccosh((v * v + w * w + delta ** 2) / (2 * v * w))
stag_right = rate_and_power(staggered, +1)
stag_left = rate_and_power(staggered, -1)
for rate, power in (stag_right, stag_left):
    assert abs(rate - h_staggered) < 1e-3 and abs(power - 0.5) < 0.05


def thermal_rate(kT):
    return np.arccosh((v * v + w * w + (np.pi * kT) ** 2) / (2 * v * w))


# Finite temperature: a pure exponential, tested where one pole dominates.
kT_hot = 0.2
hot = bloch_block(v, w, kT=kT_hot)
hot_right = rate_and_power(hot, +1)
hot_left = rate_and_power(hot, -1)
for rate, power in (hot_right, hot_left):
    assert abs(rate - thermal_rate(kT_hot)) < 1e-8 and abs(power) < 1e-6
assert thermal_rate(kT_hot) > h

temperature = 300.0
kT_room = const.k * temperature / const.e
room = bloch_block(v, w, kT=kT_room)
kappa_room = thermal_rate(kT_room)
bohr = const.physical_constants["Bohr radius"][0] / const.angstrom
gap = ring_density(v, w, cells)[1]

print(f"hopping v = {v:.2f} eV, hopping w = {w:.2f} eV")
print(f"cell length = {cell:.2f} angstrom")
print(f"ratio r = w/v = {r:.6f}")
print(f"gap from diagonalization = {gap:.6f} eV")
print(f"decay rate h = {h:.6f} per cell")
print(f"decay length = {cell / h:.4f} angstrom = {cell / h / bohr:.4f} bohr")
print(f"largest ring-minus-cut difference = {ring_error:.1e}")
print(f"rho(0) = {float(zone_density(clean, 0)):.6f}")
print("d, rho(d), leading law, rho/leading, rho/(leading with 1/n term)")
for direction, slope in ((1, slope_right), (-1, slope_left)):
    for n in (1, 5, 10, 20, 40):
        d = direction * n
        value = float(zone_density(clean, d))
        lead = leading_density(r, d)
        print(f"{d:+d}  {value:.5e}  {lead:.5e}  {value / lead:.5f}"
              f"  {value / lead / (1 + slope / n):.5f}")
print("fits below use n = 50, 100, 200")
print(f"right: rate {rate_right:.6f} per cell, power {power_right:.4f}")
print(f"left:  rate {rate_left:.6f} per cell, power {power_left:.4f}")
print(f"1/n coefficient right: formula {slope_right:.4f},"
      f" at n={n_far} {measured_slopes[0]:.4f}")
print(f"1/n coefficient left: formula {slope_left:.4f},"
      f" at n={n_far} {measured_slopes[1]:.4f}")
print(f"v and w exchanged: power right {swap_right:.4f}, left {swap_left:.4f}")
print(f"staggered energy = {delta:.2f} eV, rate {h_staggered:.6f} per cell")
print(f"staggered: power right {stag_right[1]:.4f}, left {stag_left[1]:.4f}")
print(f"hot test kT = {kT_hot:.2f} eV, pole rate"
      f" {thermal_rate(kT_hot):.6f} per cell")
print(f"hot test: fitted rate right {hot_right[0]:.6f},"
      f" left {hot_left[0]:.6f} per cell")
print(f"temperature = {temperature:.0f} K, kT = {kT_room:.6f} eV")
print(f"pole rate at this temperature = {kappa_room:.6f} per cell")
print(f"crossover 1/(kappa-h) = {1 / (kappa_room - h):.1f} cells")
print("relative thermal change of rho at this temperature:")
for n in (20, 100, 200):
    changes = [float(zone_density(room, s * n) / zone_density(clean, s * n) - 1)
               for s in (1, -1)]
    print(f"n={n}: right {changes[0]:.2e}, left {changes[1]:.2e}")
print("every check passed")
```

Running it gives:

```
hopping v = 1.50 eV, hopping w = 1.00 eV
cell length = 2.50 angstrom
ratio r = w/v = 0.666667
gap from diagonalization = 1.000000 eV
decay rate h = 0.405465 per cell
decay length = 6.1658 angstrom = 11.6516 bohr
largest ring-minus-cut difference = 5.0e-16
rho(0) = -0.438664
d, rho(d), leading law, rho/leading, rho/(leading with 1/n term)
+1  1.35640e-01  1.40174e-01  0.96765  0.90014
+5  1.24647e-02  1.23828e-02  1.00662  0.99174
+10  -1.15895e-03  -1.15304e-03  1.00512  0.99764
+20  -1.41830e-05  -1.41390e-05  1.00311  0.99936
+40  -3.01176e-09  -3.00662e-09  1.00171  0.99983
-1  -1.77967e-01  -1.26157e-01  1.41068  1.82024
-5  -2.21443e-03  -2.22890e-03  0.99351  1.04033
-10  1.02622e-04  1.03774e-04  0.98890  1.01166
-20  6.31125e-07  6.36255e-07  0.99194  1.00322
-40  6.73260e-11  6.76489e-11  0.99523  1.00086
fits below use n = 50, 100, 200
right: rate 0.405459 per cell, power 0.5014
left:  rate 0.405482 per cell, power 1.4961
1/n coefficient right: formula 0.0750, at n=200 0.0736
1/n coefficient left: formula -0.2250, at n=200 -0.2178
v and w exchanged: power right 1.4644, left 0.5125
staggered energy = 1.00 eV, rate 0.883822 per cell
staggered: power right 0.5002, left 0.5244
hot test kT = 0.20 eV, pole rate 0.644425 per cell
hot test: fitted rate right 0.644425, left 0.644425 per cell
temperature = 300 K, kT = 0.025852 eV
pole rate at this temperature = 0.410706 per cell
crossover 1/(kappa-h) = 190.8 cells
relative thermal change of rho at this temperature:
n=20: right -2.48e-06, left 2.80e-05
n=100: right -2.20e-02, left 1.61e-01
n=200: right -1.95e-01, left 6.92e-01
every check passed
```
